# Why Compression Barely Changes Polarization in Films with Stiff Polar Wells

**Q:** I grow ferroelectric films on substrates that squeeze them in the plane. Squeezing should lengthen the film along its normal and raise a polarization pointing that way. Yet a film that is already strongly polar is said to gain very little. Is its coupling to strain weak?

**A:** It need not be. Let us write down the energy and see what strain does before assigning blame.

Take a coherent (001) film in a single domain, with polarization $P$ along the normal, axis 3. Short-circuited electrodes remove the depolarizing field. The temperature is fixed, and I exclude rotation of the polarization. Within mean-field Landau theory the energy density of the crystal, apart from elasticity, is

$$g(P)=aP^2+bP^4+cP^6,\qquad c\ge 0 .$$

The substrate fixes both in-plane strains at $u$, measured from the cubic parent lattice. The normal strain $w$ is free. Electrostriction makes the crystal prefer the in-plane strain $Q_{12}P^2$ and the normal strain $Q_{11}P^2$. I take $Q_{12}<0$: a polar crystal contracts sideways. Only departures from these preferred strains cost elastic energy.

Minimizing over $w$ makes the normal stress vanish. The two in-plane stresses are equal by symmetry; call them $\sigma$. With compliances $s_{11}$ and $s_{12}$, Hooke's law gives

$$u-Q_{12}P^2=s_{11}\sigma+s_{12}\sigma=s\,\sigma,\qquad s=s_{11}+s_{12}.$$

The elastic energy is half the sum of stress times elastic strain. Two axes contribute equally and the third contributes nothing, so it equals

$$\tfrac12\cdot 2\,\sigma\,(u-Q_{12}P^2)=\frac{(u-Q_{12}P^2)^2}{s}.$$

The energy to be minimized over $P$ is therefore

$$G(P,u)=g(P)+\frac{(u-Q_{12}P^2)^2}{s}. \tag{1}$$

This assumes linear elasticity, quadratic electrostriction and coefficients that do not themselves depend on strain.

**Q:** From which lattice should I count the compression: the cubic parent or the actual ferroelectric?

**A:** For this question, count from the ferroelectric's own stress-free lattice. The free crystal can choose $u=Q_{12}P^2$, which makes the elastic term zero, and it then minimizes $g$. Its polarization $P_0$ satisfies

$$g'(P_0)=2P_0\,(a+2bP_0^2+3cP_0^4)=0 .$$

For $c>0$, the bracket is a quadratic in $P_0^2$. The root that is a minimum is

$$P_0^2=\frac{-b+\sqrt{b^2-3ac}}{3c}. \tag{2}$$

For $c=0$ and $b>0$ it is $P_0^2=-a/(2b)$, which requires $a<0$. The crystal then has the spontaneous in-plane strain

$$u_s=Q_{12}P_0^2<0 .$$

I define the extra compression as $e=u_s-u$, positive when the substrate squeezes the film beyond its free tetragonal lattice. A substrate smaller than the cubic parent but larger than this free lattice has $u<0$ and yet $e<0$: it stretches the ferroelectric.

**Q:** Then how strongly does a small $e$ push on the polarization?

**A:** Differentiate (1) with respect to $P$, using the chain rule on the square:

$$\frac{\partial G}{\partial P}=g'(P)-\frac{4Q_{12}P}{s}\,(u-Q_{12}P^2). \tag{3}$$

At $P=P_0$ the first term vanishes. In the second, $u-Q_{12}P_0^2=u-u_s=-e$. Hence

$$\left.\frac{\partial G}{\partial P}\right|_{P_0}=\frac{4Q_{12}P_0}{s}\,e=-De,\qquad D=\frac{4|Q_{12}|P_0}{s}.$$

The energy slopes downward toward larger $P$, so compression raises the polarization. For small $e$, the product $De$ acts like an electric field along $P$, because a real field $E$ would add $-EP$ to the energy.

So a large polarization does not by itself weaken the coupling. For given $Q_{12}$ and $s$, the drive $D$ is proportional to $P_0$. The strongly polar film is pushed harder.

**Q:** So something must resist the push. What is it?

**A:** The curvature of the energy at the minimum. Differentiate (3) once more:

$$\frac{\partial^2G}{\partial P^2}=g''(P)-\frac{4Q_{12}}{s}(u-Q_{12}P^2)+\frac{8Q_{12}^2P^2}{s}.$$

At the free reference the middle term is zero. The stiffness is then a sum of two parts, $k=k_L+k_{el}$, with

$$k_L=g''(P_0),\qquad k_{el}=\frac{8Q_{12}^2P_0^2}{s}.$$

For the Landau part, $g''(P_0)=2a+12bP_0^2+30cP_0^4$. The equilibrium condition gives $2a=-4bP_0^2-6cP_0^4$, and substitution yields

$$k_L=8bP_0^2+24cP_0^4 .$$

The elastic part arises because a larger $P$ calls for more sideways contraction, which the substrate forbids.

Now expand the energy in the small shift $\delta P=P-P_0$ and in $e$. Apart from terms independent of $\delta P$, the leading terms are

$$G\simeq \tfrac12 k\,(\delta P)^2-De\,\delta P .$$

Setting the derivative with respect to $\delta P$ to zero gives $k\,\delta P=De$, and therefore

$$\frac{\delta P}{P_0}=\frac{De}{kP_0}=\frac{4|Q_{12}|}{s\,k}\,e. \tag{4}$$

The factor $P_0$ in the drive has cancelled. With equal electrostriction and compliance, the fractional response of two films differs through $k$ alone. A stiff polarization minimum gives a small response.

**Q:** Can you express that without Landau coefficients? I would like to see how large the misfit has to be before it matters.

**A:** Compare it with the strain the film already has. Since $|u_s|=|Q_{12}|P_0^2$, the elastic stiffness can be written

$$k_{el}=\frac{8Q_{12}^2P_0^2}{s}=2|u_s|\,\frac{4|Q_{12}|}{s},
\qquad\text{so}\qquad \frac{4|Q_{12}|}{s}=\frac{k_{el}}{2|u_s|}.$$

Insert this in (4):

$$\frac{\delta P}{P_0}=K\,\frac{e}{2|u_s|},\qquad K=\frac{k_{el}}{k_L+k_{el}}. \tag{5}$$

A stable free crystal has $k_L>0$, so $K<1$.

The factor $e/(2|u_s|)$ is what you would get if the polarization simply followed the lattice. In that case $Q_{12}P^2=u$ at every strain. Since $P^2$ is then proportional to $|u|$, a small fractional change in $|u|$ produces half that fractional change in $P$. To first order in $e$, this is also the limit $k_L\to0$, in which the curvature of the Landau well offers no resistance. At larger $e$, the higher-order terms of $g$ can still hold the polarization back. The factor $K$ tells how much of this following survives when the well does resist.

There are thus two protections. For given $Q_{12}$, a strongly polar crystal has a large spontaneous strain, beside which a given extra misfit is a small fraction. If the Landau well is also stiff, it keeps the polarization from following even that fraction. The two factors are not independent, because $K$ contains $k_{el}\propto P_0^2$. When $k_L\gg k_{el}$, the spontaneous strain cancels between them and the response tends to $4|Q_{12}|e/(s\,k_L)$. At fixed $k_L$, a larger polarization then helps little.

**Q:** Does $K$ correspond to anything I could measure?

**A:** Yes, through susceptibilities along the polar axis. Apply a small field $E$ with the misfit fixed. The balance is $k\,\delta P=E$, so the susceptibility is $\chi_u=1/k$. If instead the crystal is free, its strains follow the polarization, no elastic energy is stored, and $\chi_{free}=1/k_L$. Therefore

$$K=\frac{k-k_L}{k}=1-\frac{\chi_u}{\chi_{free}}.$$

Both quantities refer to a single domain at the same reference state. Domain-wall motion would add a dielectric response that this relation does not contain. A measured susceptibility also includes a background from electrons and hard lattice modes. It must be subtracted first, and it matters most in a stiff film, whose polar-mode susceptibility is small. With that caution, (4) can also be read as $\delta P/P_0=4|Q_{12}|\chi_u e/s$: for given elastic and electrostrictive constants, a low susceptibility at fixed misfit means a low sensitivity to strain.

**Q:** You have shown that stiffness protects the film. Why should a large polarization bring a large stiffness?

**A:** It does so within a family of films that share $b$, $c$, $Q_{12}$ and $s$ and differ in $a$. Put both parts of $k$ into (4) and take out the common factor $8P_0^2$:

$$\frac{\delta P}{P_0}=\frac{|Q_{12}|\,e}{2sP_0^2\,(B+3cP_0^2)},\qquad B=b+\frac{Q_{12}^2}{s}. \tag{6}$$

First let $c=0$ with $b>0$. The fractional response falls as $1/P_0^2$ and the absolute response $\delta P$ as $1/P_0$. The drive grows as $P_0$, but the stiffness grows as $P_0^2$. Here $K=Q_{12}^2/(sb+Q_{12}^2)$ does not depend on $P_0$, so the whole trend comes from the spontaneous strain. In a numerical pair with $P_0=0.5$ and $1.0\ \mathrm{C/m^2}$, doubling the polarization reduced the fractional response by a factor 4.0 and the absolute one by 2.0.

With $c>0$, the sextic term adds to the stiffness. When $3cP_0^2$ is much larger than $|B|$, the fractional response falls as $1/P_0^4$, because $K$ now decreases too.

**Q:** Please put numbers on a strong and a weak film.

**A:** I choose round model parameters, which describe no particular material. Both films have $Q_{12}=-0.03\ \mathrm{m^4/C^2}$, $s=0.005\ \mathrm{GPa^{-1}}$, $b=0.1\ \mathrm{GJ\,m^5/C^4}$ and $c=0.4\ \mathrm{GJ\,m^9/C^6}$. The strong film has $a=-0.8$ and the weak one $a=-0.05\ \mathrm{GJ\,m/C^2}$. Each is compressed by $e=0.01$ from its own free lattice, so the two films sit on different substrates.

For the strong film, (2) gives

$$P_0^2=\frac{-0.1+\sqrt{0.01+0.96}}{1.2}=0.7374\ \mathrm{C^2/m^4},$$

so $P_0=0.859\ \mathrm{C/m^2}$ and $u_s=-2.21\%$. In $\mathrm{GV\,m/C}$, the two stiffnesses are

$$k_L=8(0.1)(0.7374)+24(0.4)(0.7374)^2=5.810,$$

$$k_{el}=\frac{8(0.03)^2(0.7374)}{0.005}=1.062 .$$

Thus $K=1.062/6.872=0.155$, and

$$\frac{\delta P}{P_0}=0.155\times\frac{0.01}{2\times0.0221}=3.5\%.$$

The weak film has $P_0=0.370\ \mathrm{C/m^2}$, $u_s=-0.411\%$ and $K=0.405$. The same formula gives

$$\frac{\delta P}{P_0}=0.405\times\frac{0.01}{2\times0.00411}=49\%.$$

The linear responses differ by a factor 14.1. Of this, 5.38 comes from the spontaneous strains and 2.62 from $K$; their product is 14.1. The second factor rests on giving both films the same $b$ and $c$. Real ferroelectrics differ in these as well, so $K$ need not be much smaller in the more polar one. Standard room-temperature Landau coefficients give $K\approx0.25$ for both PbTiO$_3$ and BaTiO$_3$, so their contrast in this model comes almost wholly from the spontaneous strain. They also make PbTiO$_3$ softer than our strong film, with a linear response near 8% at $e=0.01$. The drives go the other way: $0.206\ \mathrm{GV/m}$ in the strong film against $0.089\ \mathrm{GV/m}$ in the weak one.

**Q:** A change of 49% hardly looks like a small perturbation. Should I believe the linear law there?

**A:** Not as a quantitative prediction. We can find its error from the full equilibrium condition. Set (3) to zero, divide by $2P$, and write $x=P^2$:

$$a+2bx+3cx^2-\frac{2Q_{12}}{s}(u-Q_{12}x)=0 .$$

Collecting the terms linear in $x$ gives

$$a+2Bx+3cx^2=\frac{2Q_{12}u}{s}.$$

Subtract the same equation at the reference, where $x_0=P_0^2$ and $u=u_s$. Because $Q_{12}(u-u_s)=|Q_{12}|e$, writing $x=x_0(1+\xi)$ leads to

$$2Bx_0\xi+3cx_0^2(2\xi+\xi^2)=\frac{2|Q_{12}|e}{s}.$$

Now divide by $2x_0(B+3cx_0)$, which is positive at a stable minimum because $k=8x_0(B+3cx_0)$. Let $\varepsilon$ denote the linear prediction (6). The result is

$$\xi+\frac r2\,\xi^2=2\varepsilon,\qquad r=\frac{3cx_0}{B+3cx_0}\ge0. \tag{7}$$

For $e>0$, the polar branch has $\xi>0$, and (7) gives $\xi\le2\varepsilon$. The actual fractional change is $\sqrt{1+\xi}-1$, which is smaller than $\xi/2$ and hence smaller than $\varepsilon$. In this model the linear law overestimates the gain under compression.

To second order, (7) gives $\xi=2\varepsilon-2r\varepsilon^2$. Expanding the square root as $1+\xi/2-\xi^2/8$ then yields

$$\frac{P-P_0}{P_0}=\varepsilon-\left(\tfrac12+r\right)\varepsilon^2+\dots$$

When $B\ge0$, as in these films, $r$ lies between 0 and 1. The leading error, relative to the linear prediction, is then between $\varepsilon/2$ and $3\varepsilon/2$. When $B<0$, which can occur in first-order ferroelectrics, $r$ exceeds 1 and the error is larger.

Direct minimization of the full elastic energy gives 3.35% for the strong film, where the linear law gave 3.49%. For the weak film it gives 36%, against 49%. The linear prediction is therefore too high by about 4% of itself in the first case and 27% in the second. The contrast remains at finite strain: the strong film gains $0.029\ \mathrm{C/m^2}$ and the weak film $0.133\ \mathrm{C/m^2}$.

**Q:** Then may I use a large polarization as a guarantee that strain will do little?

**A:** No. Consider a control film with $a$, $b$ and $c$ of the strong film all divided by 20. The common factor does not move the minimum of $g$, so $P_0$, $u_s$ and the drive are unchanged. The Landau stiffness, however, drops from 5.81 to $0.29\ \mathrm{GV\,m/C}$.

The elastic stiffness stays at 1.06, so the total falls to 1.35, about a fifth of its former value. Now $K=0.785$, and the linear response is

$$0.7852\times\frac{0.01}{2\times0.02212}=17.75\%.$$

Minimization gives 15.9%, almost five times the response of the stiff film at the same initial polarization. Even so, the large spontaneous strain still limits it: with no Landau resistance at all, the linear response would be 22.6%.

The dielectric response reveals the difference that $P_0$ conceals. At fixed misfit, the relative susceptibility $\chi_u/\epsilon_0$ is 16 in the stiff film and 84 in the control.

**Q:** Can such softness arise without scaling the whole energy by hand?

**A:** It can, when $b<0$ and $c>0$, the case of a first-order transition. From (2), $b+3cP_0^2=\sqrt{b^2-3ac}$, so the Landau stiffness becomes

$$k_L=8P_0^2\,(b+3cP_0^2)=8P_0^2\sqrt{b^2-3ac}.$$

As $a$ rises toward $b^2/(3c)$, the square root vanishes while $P_0^2$ tends to the finite value $|b|/(3c)$. The polarization is still sizeable, but the Landau well has lost its curvature and $K$ tends to 1. This end point is the limit of metastability of the free polar crystal. It lies beyond the transition itself, where the polar and nonpolar energies are equal, so a free crystal near it is only metastable. A film held at $u_s$ differs: becoming nonpolar would cost it the elastic energy $u_s^2/s$, which can keep the polar state lowest. The end point shows plainly that polarization and stiffness are separate properties.

**Q:** What else in a real film could spoil the argument?

**A:** Anything that gives the polarization a way to change other than moving within this one well. If compression makes a second polar minimum the lower one, $P$ can jump, and no expansion about the first minimum will describe the jump. With $c\ge0$, the present energy has at most one minimum at positive $P$, so it cannot represent that case. Rotation of the polarization, domain rearrangement and imperfect screening at the electrodes also lie outside it. So do nonlinear elasticity and coefficients that change with strain, which we excluded at the start. Relaxation of the film by dislocations changes $e$ itself, so the substrate's nominal misfit would then be the wrong input.

For a film that stays coherent and in its original well, ask two things: how does the extra compression compare with twice the spontaneous in-plane strain, and how large is the Landau stiffness $k_L$ beside the elastic stiffness $k_{el}$? The values for all three films are listed in the numerical output.

## Computed values

```
Q11, Q12 = 0.09, -0.03 m^4/C^2
s11, s12 = 0.008, -0.003 1/GPa
s11 + s12 = 0.005 1/GPa
extra compression = 1.0 %
control: a, b, c of strong film divided by 20
[strong] a = -0.8000 GJ m/C^2
  b = 0.1000 GJ m^5/C^4, c = 0.4000 GJ m^9/C^6
  P0 = 0.8587 C/m^2
  spontaneous in-plane strain = -2.212 %
  drive at this compression = 0.2061 GV/m
  k_L = 5.8101 GV m/C
  k_el = 1.0619 GV m/C
  k_L + k_el = 6.8719 GV m/C
  relative susceptibility = 16.4
  K = 0.1545
  ceiling on linear dP/P0 = 22.60 %
  linear dP/P0 = 3.49 %
  minimized P = 0.8875 C/m^2
  minimized change = 0.0288 C/m^2
  minimized dP/P0 = 3.35 %
[weak] a = -0.0500 GJ m/C^2
  b = 0.1000 GJ m^5/C^4, c = 0.4000 GJ m^9/C^6
  P0 = 0.3703 C/m^2
  spontaneous in-plane strain = -0.411 %
  drive at this compression = 0.0889 GV/m
  k_L = 0.2903 GV m/C
  k_el = 0.1975 GV m/C
  k_L + k_el = 0.4878 GV m/C
  relative susceptibility = 231.5
  K = 0.4049
  ceiling on linear dP/P0 = 121.53 %
  linear dP/P0 = 49.20 %
  minimized P = 0.5037 C/m^2
  minimized change = 0.1334 C/m^2
  minimized dP/P0 = 36.02 %
[soft control] a = -0.0400 GJ m/C^2
  b = 0.0050 GJ m^5/C^4, c = 0.0200 GJ m^9/C^6
  P0 = 0.8587 C/m^2
  spontaneous in-plane strain = -2.212 %
  drive at this compression = 0.2061 GV/m
  k_L = 0.2905 GV m/C
  k_el = 1.0619 GV m/C
  k_L + k_el = 1.3524 GV m/C
  relative susceptibility = 83.5
  K = 0.7852
  ceiling on linear dP/P0 = 22.60 %
  linear dP/P0 = 17.75 %
  minimized P = 0.9954 C/m^2
  minimized change = 0.1366 C/m^2
  minimized dP/P0 = 15.91 %
weak/strong linear response ratio = 14.09
  factor from spontaneous strain = 5.38
  factor from K = 2.62
quartic pair: P0 = 0.500, 1.000 C/m^2
  fractional response falls by factor 4.000
  absolute response falls by factor 2.000
```
